FRANK ELASTIC CONSTANTS FROM THE DIRECT CORRELATION FUNCTION

A nematic is a fluid of elongated particles whose centres have no long-range order and whose axes point on average along a common unit vector n, the director. A director that varies in space costs free energy, and the three Frank constants measure this cost. The problems below derive the constants from the direct correlation function and evaluate them for long hard rods, which serve as a model for a dispersion of rigid nanowires.

Premises and conventions

The fluid consists of identical rigid particles, each with an axis of rotational symmetry and a centre of inversion. A particle has a position R and a unit vector u along its axis; u and −u describe the same state. The fluid fills a volume V with periodic boundaries at temperature T, with no external field. Boltzmann's constant is k.

The density ρ(R,u) counts particles per volume and per solid angle, and integrals over u cover the whole sphere. In the undistorted nematic the director lies along z and the density is ρ₀(ξ), an even function of ξ = u_z = cos θ. A prime means d/dξ. The letters a and b label Cartesian components and are not summed; e_a is the unit vector along a, and u₁_b is the b component of u₁. The separation of two particles is r = R₂ − R₁.

Problem 1. Three test waves

The Frank free energy of a slowly varying director field is

F_d = ½ ∫ dR [K₁ (∇·n)² + K₂ (n·∇×n)² + K₃ |n×(∇×n)|²].   (1)

This defines the splay constant K₁, the twist constant K₂ and the bend constant K₃. Since n has no dimension, each is an energy per length, that is, a force. Tilt the director toward the direction b, which is x or y, by an angle that oscillates along the direction a:

n = e_z cos ω + e_b sin ω,   ω = ε cos(qR_a).

Find three pairs (a,b) that isolate the three constants at order ε².

Solution. Let κ = dω/dR_a = −εq sin(qR_a).

For (a,b) = (x,x), ∇·n = κ cos ω and ∇×n = κ sin ω e_y. The bracket in (1) is κ²(K₁ cos²ω + K₃ sin²ω).

For (a,b) = (x,y), ∇·n = 0 and ∇×n = κn. The bracket is κ²K₂.

For (a,b) = (z,x), ∇·n = −κ sin ω and ∇×n = κ cos ω e_y. The bracket is κ²(K₁ sin²ω + K₃ cos²ω).

The products κ² sin²ω are of order ε⁴, and the spatial mean of κ² is ε²q²/2. At order ε², therefore,

F_d/V = ¼ K ε² q²,   (2)

where K is K₁ for (x,x), K₂ for (x,y) and K₃ for (z,x). A microscopic calculation of the cost of these waves will give the constants by comparison with (2).

Problem 2. The cost of a weak density wave

In classical density functional theory the equilibrium density minimises the grand potential

Ω[ρ] = kT ∫ dR du ρ [ln(ρv₀) − 1] + F_ex[ρ] − μN.   (3)

The first term is the ideal-gas free energy, with a constant volume v₀. The excess free energy F_ex contains the interactions, μ is the chemical potential and N is the particle number. Find the change of Ω at order ε² when the wave δρ = ε g(u) cos(qR_a) is added to ρ₀.

Solution. The first functional derivative of Ω vanishes at equilibrium:

ln(ρv₀) + (1/kT) δF_ex/δρ = μ/kT.   (4)

The change of Ω thus begins at second order. The direct correlation function is defined by the second derivative of F_ex, evaluated in the undistorted nematic:

c(r,u₁,u₂) = −(1/kT) δ²F_ex / [δρ(R₁,u₁) δρ(R₂,u₂)].   (5)

Because this state is uniform, the positions enter through their difference r. The second-order Taylor term of (3) is

ΔΩ = (kT/2) [∫ dR du δρ²/ρ₀ − ∫ dR₁ du₁ dR₂ du₂ c δρ(R₁,u₁) δρ(R₂,u₂)].

At fixed r, the mean of cos(qR₁_a) cos(qR₂_a) over R₁ is ½ cos(qr_a), and the mean of cos²(qR_a) is ½. Hence

ΔΩ/V = ¼ kT ε² H_q(g,g),   (6)

where, for any two functions g and h of orientation,

H_q(g,h) = ∫ du g h/ρ₀ − ∫ dr du₁ du₂ c(r,u₁,u₂) cos(qr_a) g(u₁) h(u₂).   (7)

Two symmetries of c simplify what follows. Inversion of space leaves the nematic unchanged and reverses r, u₁ and u₂. Reversing u₁ and u₂ changes no state, so c is even in r. A cosine wave therefore does not couple to a sine wave, whose cross term would contain the odd factor sin(qr_a). In addition, the two derivatives in (5) commute, so c(r,u₁,u₂) = c(−r,u₂,u₁). It follows that H_q(g,h) = H_q(h,g).

Problem 3. A uniform rotation costs nothing

Find the change of density produced by a small uniform tilt of the director toward b. Show that H₀, which is (7) at q = 0, vanishes when one of its arguments is this change.

Solution. The tilted state has the density ρ₀(n·u), with n·u = ξ + εu_b at first order. The change is εg_b, where

g_b(u) = ρ₀′(ξ) u_b.   (8)

With no external field, the tilted state is an equilibrium state at the same μ, so it also satisfies (4). Differentiate (4) with respect to ε at ε = 0 and use (5):

g_b(u₁)/ρ₀(ξ₁) = ∫ dr du₂ c(r,u₁,u₂) g_b(u₂).

Multiply by an arbitrary h(u₁) and integrate over u₁. The two sides become the two terms of (7), so

H₀(h,g_b) = 0 for every h.   (9)

For a uniform rotation, the ideal-gas term and the interaction term cancel.

Problem 4. The gradient expansion

Let the orientational distribution follow the local director without changing shape, so that ρ(R,u) = ρ₀(n(R)·u). Take c to decay fast enough for its spatial moments up to the fourth to be finite. Derive the Frank constants.

Solution. For a test wave of Problem 1 the density changes by εg_b(u) cos(qR_a) plus terms of order ε². Since Ω is stationary at ρ₀, those further terms do not contribute to ΔΩ at order ε². The integral of ρ₀(n·u) over u is independent of n, so N is unchanged and ΔΩ equals the change of the Helmholtz free energy.

Insert cos(qr_a) = 1 − ½q²r_a² + O(q⁴) into (7):

H_q(g,h) = H₀(g,h) + q² M(g,h) + O(q⁴),
M(g,h) = ½ ∫ dr du₁ du₂ r_a² c(r,u₁,u₂) g(u₁) h(u₂).   (10)

The minus sign before c in (7) and the minus sign in the cosine series combine to a plus. By (9), H₀(g_b,g_b) = 0, and (6) becomes

ΔΩ/V = ¼ kT ε² q² M(g_b,g_b).

Comparison with (2) gives K = kT M(g_b,g_b), which is the Poniewierski–Stecki formula:

K = (kT/2) ∫ dr du₁ du₂ r_a² c(r,u₁,u₂) ρ₀′(ξ₁) ρ₀′(ξ₂) u₁_b u₂_b.   (11)

Here (a,b) = (x,x) gives K₁, (x,y) gives K₂ and (z,x) gives K₃. The index a is the direction in which the director varies, and b is the direction in which it tilts. The function c has no dimension, dr r_a² carries five powers of length, and the two densities remove six. The result is kT divided by a length, as (1) requires.

Problem 5. Can the distribution lower the cost by changing shape?

Replace g_b by g_b + h, where h describes a change of shape or of concentration. Let h be orthogonal to g_x and g_y with the weight 1/ρ₀, since a part along these functions would redefine the tilt. Take the nematic to be stable, in the sense that H₀(h,h) ≥ λ ∫ du h²/ρ₀ for all such h with a fixed λ > 0, and take M to be bounded in the same norm. Show that the best choice of h leaves (11) unchanged.

Solution. By (9) and the symmetry of H₀, every term of H₀ that contains g_b vanishes. Then (10) gives

H_q(g_b + h, g_b + h) = q² M(g_b,g_b) + 2q² M(g_b,h) + H₀(h,h) + q² M(h,h) + O(q⁴).

The term linear in h has a coefficient of order q². The terms quadratic in h stay positive as q → 0, by the stability premise. At the minimum, h is therefore of order q², and it lowers the cost by an amount of order q⁴. The coefficient of q², which defines K, is still (11). This argument rests on c being even in r, which leaves no term of first order in q to drive h.

Problem 6. The direct correlation function of long hard rods

The Onsager model consists of hard cylinders of length L and diameter D, treated at leading order in D/L, with the second-virial excess free energy

F_ex = (kT/2) ∫ dR₁ du₁ dR₂ du₂ Θ(r,u₁,u₂) ρ(R₁,u₁) ρ(R₂,u₂).

Here Θ is 1 if the two rods overlap and 0 otherwise. Find c and the integrals of Θ and r_a²Θ over r.

Solution. The functional is quadratic in ρ, so (5) gives c = −Θ at every density and degree of order. This function has a finite range, so its moments are finite.

For two rods that are not parallel, let m be the unit vector perpendicular to both axes, and write

r = s₁u₁ − s₂u₂ + ζm.

The numbers s₁ and s₂ locate the points of closest approach along the two axes, measured from the rod centres, and |ζ| is the distance between the axes. The rods overlap side to side when |s₁| < L/2, |s₂| < L/2 and |ζ| < D. This region is a flat parallelepiped. Overlaps that involve a rod end add a rim with a volume of order LD², which is of higher order in D/L and is dropped.

The volume element is dr = |u₁×u₂| ds₁ ds₂ dζ, so the excluded volume is

∫ dr Θ = 2L²D |u₁×u₂|.   (12)

Over the parallelepiped, s₁² and s₂² have the mean L²/12, ζ² has the mean D²/3, and the mixed products have the mean zero. The mean of r_a² is thus L²(u₁_a² + u₂_a²)/12 + D²m_a²/3. At leading order in D/L,

∫ dr r_a² Θ = (L⁴D/6) |u₁×u₂| (u₁_a² + u₂_a²).   (13)

Problem 7. The undistorted rod fluid

Write ρ₀ = νf(ξ), where ν is the number density and ∫ du f = 1. Let ⟨…⟩ denote an average with the weight f, and define the reduced concentration Γ = πL²Dν/4. Find the equation for f and express it in Legendre polynomials P_ℓ.

Solution. Define

U(ξ₁) = (4/π) ∫ du₂ |u₁×u₂| f(ξ₂).   (14)

This is the mean excluded volume of a rod with orientation u₁, divided by its value in the isotropic fluid, where |u₁×u₂| has the mean π/4. With (12), the free energy per particle is

F/(NkT) = constant + ln Γ + σ + Γη,   σ = ⟨ln 4πf⟩,   η = ⟨U⟩.   (15)

The term σ is the loss of orientational entropy per particle in units of k, and Γη is the excluded-volume cost. Now vary f at fixed normalisation. Since η is quadratic in f with a symmetric kernel, δη = 2 ∫ du U δf. The function ψ = ln f therefore obeys

ψ(ξ) = constant − 2ΓU(ξ).   (16)

Introduce the order parameters S_ℓ = ⟨P_ℓ(ξ)⟩, of which S₂ is the nematic order parameter. In the following, Σ runs over ℓ = 2, 4, 6, …; odd terms vanish because u and −u are equivalent. The expansions of the distribution and of the kernel are

f = (1/4π) [1 + Σ (2ℓ+1) S_ℓ P_ℓ(ξ)],
(4/π) |u₁×u₂| = 1 − Σ w_ℓ P_ℓ(u₁·u₂).

Orthogonality of the Legendre polynomials gives w_ℓ = −(2/π)(2ℓ+1) ∫ √(1 − t²) P_ℓ(t) dt, with t from −1 to 1. For ℓ = 2j the integral yields

w_ℓ = (4j+1) / [(2j−1)(j+1)] × [(2j)! / (4^j (j!)²)]²,

so that w₂ = 5/8 and w₄ = 9/64. By the addition theorem for spherical harmonics, the average of P_ℓ(u₁·u₂) over u₂ with the weight f is S_ℓ P_ℓ(ξ₁). Hence

U = 1 − Σ w_ℓ S_ℓ P_ℓ(ξ),   η = 1 − Σ w_ℓ S_ℓ²,   (17)

and (16) becomes

f ∝ exp[Σ A_ℓ P_ℓ(ξ)],   A_ℓ = 2Γ w_ℓ S_ℓ.   (18)

The isotropic state, with all S_ℓ = 0, solves (18) at every Γ. A nematic aligned along z is a solution with S₂ > 0.

Problem 8. Reduction to a single average

Define the reduced constants K* = KD/kT. Reduce (11) for Onsager rods to an average over one orientation, and find the ratios of the constants.

Solution. Insert c = −Θ and (13) into (11):

K = −(kT ν² L⁴D/12) ∫ du₁ du₂ |u₁×u₂| (u₁_a² + u₂_a²) f′(ξ₁) f′(ξ₂) u₁_b u₂_b.   (19)

Exchanging the labels 1 and 2 shows that the two terms in the parentheses contribute equally. Keep u₁_a² and double the result.

The remaining integral over u₂ follows from a rotation. The kernel |u₁×u₂| is unchanged when both rods are rotated together, so (14) holds for any director n, with f(n·u₂) on the right and U(n·u₁) on the left. Differentiating with respect to a tilt toward b gives

(4/π) ∫ du₂ |u₁×u₂| f′(ξ₂) u₂_b = U′(ξ₁) u₁_b.   (20)

Since ν²L⁴D = 16Γ²/(π²D), equation (19) turns into

K* = −(2Γ²/3π) ∫ du u_a² u_b² f′(ξ) U′(ξ).   (21)

The step from (19) to (21) holds for any axially symmetric f. For the equilibrium distribution, (16) gives U′ = −ψ′/(2Γ), and f′ = fψ′. Therefore

K* = (Γ/3π) ⟨u_a² u_b² ψ′²⟩.   (22)

The quantity averaged is a square, so all three constants are positive in the nematic.

Write u_x = sin θ cos φ and u_y = sin θ sin φ. The azimuthal means of cos⁴φ, cos²φ sin²φ and cos²φ are 3/8, 1/8 and 1/2. With sin²θ ψ′² = (dψ/dθ)², the constants are

K₁* = (Γ/8π) ⟨sin²θ (dψ/dθ)²⟩,
K₂* = (Γ/24π) ⟨sin²θ (dψ/dθ)²⟩,
K₃* = (Γ/6π) ⟨cos²θ (dψ/dθ)²⟩.   (23)

Splay and twist contain the same average. To compare bend with splay, define an effective angle θ_e by tan²θ_e = ⟨sin²θ (dψ/dθ)²⟩ / ⟨cos²θ (dψ/dθ)²⟩. Then

K₁ = 3K₂,   K₃/K₁ = (4/3) cot²θ_e.   (24)

The first relation comes from the azimuthal means and holds at every degree of order. The second shows that K₃/K₁ grows without bound as the weight f (dψ/dθ)² concentrates near the director. 

Problem 9. Expansion in the order parameters

Treat the S_ℓ as free parameters. (a) Show that K₁ = K₃ at order S₂² for any fluid whose c becomes rotationally invariant as the order vanishes. (b) For Onsager rods, find the terms in S₂² and S₂S₄. (c) Find the sum of the three rod constants with all S_ℓ retained.

Solution. (a) With the S₂ term of f alone, ρ₀′u_x = (15νS₂/4π) u_z u_x. The two factors of this kind in (11) already supply S₂², so c may be replaced by its rotationally invariant limit. A half-turn about the axis e_x + e_z exchanges the x and z components of r, u₁ and u₂. It leaves c and the products u_z u_x unchanged, and it turns r_x² into r_z². The splay integral thus becomes the bend integral, and K₁ = K₃ at this order.

(b) The S₂ terms are f′ = 15S₂ξ/4π and U′ = −15S₂ξ/8. By (21), K* is (75/4π)Γ²S₂² times the mean of u_a²u_b²u_z² over the sphere. This mean is 1/35 for splay, 1/105 for twist and 1/35 for bend, so

K₁* = K₃* = 3K₂* = (15/28π) Γ² S₂²   at order S₂².   (25)

Including S₄ adds to −f′U′ the cross term (5w₄ + 9w₂) S₂S₄ P₂′P₄′/4π, where P₂′P₄′ = 15ξ²(7ξ² − 3)/2. The mean of u_a²u_b²P₂′P₄′ over the sphere is −1/7 for splay and 4/21 for bend. Hence

K₁* = 3K₂* = (15/28π) Γ² [S₂² − (9/8) S₂S₄ + …],
K₃* = (15/28π) Γ² [S₂² + (3/2) S₂S₄ + …].   (26)

A positive product S₂S₄ lowers splay and twist and raises bend, which removes the equality of K₁ and K₃.

(c) The three weights u_a²u_b² in (21) add up to u_x²(u_x² + u_y² + u_z²) = u_x², whose azimuthal mean is (1 − ξ²)/2. The integral of (1 − ξ²) times a product of two Legendre derivatives, taken from −1 to 1, is 2ℓ(ℓ+1)/(2ℓ+1) when both have the degree ℓ and zero when the degrees differ. All cross terms drop out:

K₁* + K₂* + K₃* = (Γ²/3π) Σ ℓ(ℓ+1) w_ℓ S_ℓ².   (27)

Problem 10. The nematic at coexistence

Find the concentrations Γ_I and Γ_N at which the isotropic and nematic phases of Onsager rods coexist, and find the nematic distribution. Keep the terms up to ℓ = 16 in the kernel.

Solution. Coexisting phases have equal pressure p and equal chemical potential. The free energy (15) is stationary with respect to f, so the change of f with concentration does not enter its first derivative. This gives

p = νkT(1 + Γη),   μ/kT = constant + ln Γ + σ + 2Γη.

The isotropic phase has σ = 0 and η = 1. With σ and η now denoting the nematic values, the two conditions are

Γ_I (1 + Γ_I) = Γ_N (1 + Γ_N η),
ln Γ_I + 2Γ_I = ln Γ_N + σ + 2Γ_N η.   (28)

Equations (18) and (28) can be solved together by iteration, starting from an aligned state with the trial coefficients A₂ = 4.15, A₄ = 0.6, A₆ = 0.15, A₈ = 0.04, A₁₀ = 0.01 and all higher ones zero.

First, compute Z = ∫ exp[Σ A_ℓ P_ℓ(ξ)] dξ, with ξ from 0 to 1. The normalised distribution is f = exp[Σ A_ℓ P_ℓ]/(4πZ), and its averages give the S_ℓ.

Second, compute σ = Σ A_ℓ S_ℓ − ln Z, and take η from (17).

Third, solve the quadratic first line of (28) for Γ_I in terms of Γ_N, and find Γ_N as the root of the second line.

Fourth, form new coefficients A_ℓ = 2Γ_N w_ℓ S_ℓ and repeat.

The fixed point of these steps has

Γ_I = 3.290,   Γ_N = 4.191,   σ = 1.60,   η = 0.565,

with the following order parameters and coefficients.

ℓ = 2:   S₂ = 0.792,   A₂ = 4.150
ℓ = 4:   S₄ = 0.510,   A₄ = 0.601
ℓ = 6:   S₆ = 0.285,   A₆ = 0.152
ℓ = 8:   S₈ = 0.144,   A₈ = 0.0439
ℓ = 10:   S₁₀ = 0.068,   A₁₀ = 0.013
ℓ = 12:   S₁₂ = 0.030,   A₁₂ = 0.0042
ℓ = 14:   S₁₄ = 0.013,   A₁₄ = 0.0013
ℓ = 16:   S₁₆ = 0.0055,   A₁₆ = 4.3 × 10⁻⁴

A rod along the director provides a check on the truncation. For this rod, the full kernel in (14) gives U(1) = (4/π)⟨sin θ⟩ = 0.4075, and the truncated series (17) gives 0.4075.

Problem 11. The Frank constants at coexistence

Evaluate the three constants of the coexisting nematic in units of kT/D, and compare them with the expansions of Problem 9. Then convert them to SI units for a model nanowire dispersion at T = 300 K, with an assumed diameter D = 10 nm and an assumed length L = 1000 nm. The premises are the second-virial functional, leading order in D/L, stability in the sense of Problem 5, and distortions with qL ≪ 1.

Solution. The coefficients of Problem 10 give ψ′ = Σ A_ℓ P_ℓ′(ξ). The two averages in (23) are then single integrals over ξ:

⟨sin²θ (dψ/dθ)²⟩ = ⟨(1 − ξ²)² ψ′²⟩ = 4.97,
⟨cos²θ (dψ/dθ)²⟩ = ⟨ξ²(1 − ξ²) ψ′²⟩ = 23.3.

With Γ = Γ_N, the Frank constants of Onsager rods at coexistence are

K₁ = 0.829 kT/D   (splay),
K₂ = 0.276 kT/D   (twist),
K₃ = 5.18 kT/D   (bend).

Their sum is 6.28 kT/D, and the series (27) gives 6.28 kT/D. The effective angle in (24) is θ_e = 24.8°. Bend is the stiffest of the three distortions, with K₃/K₁ = 6.24 and K₃/K₂ = 18.7.

At the same Γ_N and S₂, the lowest-order formula (25) gives K₁* = K₃* = 1.88 and K₂* = 0.627. It overestimates splay and twist and underestimates bend. Adding the S₂S₄ terms of (26) gives K₁* = 0.518 and K₃* = 3.70. The equality K₁ = K₃ thus belongs to the order S₂² and does not hold at coexistence, whereas K₁ = 3K₂ does.

For the model nanowires, the volume fraction is πD²Lν/4 = ΓD/L. An isotropic phase with 3.29 % rods by volume coexists with a nematic with 4.19 %, whose number density is 5.34 × 10¹⁴ cm⁻³. The unit of stiffness is kT/D = 4.14 × 10⁻¹³ N, so the model has

K₁ = 3.44 × 10⁻¹³ N,   K₂ = 1.15 × 10⁻¹³ N,   K₃ = 2.14 × 10⁻¹² N.

Equations (18), (23) and (28) contain neither L nor D, so the reduced constants at coexistence are the same for all rods of the model. Doubling the rod length at fixed diameter halves the coexisting volume fractions and leaves the three Frank constants unchanged. Doubling the diameter at fixed temperature halves all three.